# Stokes shift in the displaced-oscillator model: band means versus band maxima: a numerical check

```python
# Displaced-oscillator model: two harmonic wells of equal quantum hw, displaced by dQ
# (mass-weighted), Condon approximation, zero-phonon energy E0, S = w dQ^2/(2 hbar).
# Under test (units of hw, s = sigma/hw Gaussian width, nb Bose occupation):
#  first moments of absorption and emission differ by 2S at any T;
#  T=0 weights exp(-S)S^n/n!, strongest lines differ by 2 floor(S);
#  cumulants k2 = S(2nb+1)+s^2, k3 = S; merged maxima differ by about 2S - S/k2.
# Independent road: both wells diagonalised on a sinc grid in physical units.
import numpy as np
from math import factorial, floor, exp, pi, sqrt
from scipy import constants as c
from scipy.optimize import brentq

K = c.hbar**2/(c.atomic_mass*c.angstrom**2)/(1e-3*c.e)   # hbar^2/(amu A^2), meV
kB = c.k/(1e-3*c.e)                                      # meV/K
to_cm = 1e-3*c.e/(c.h*c.c*100)                           # cm^-1 per meV
E0, hw = 2000.0, 50.0
ell = sqrt(K/hw)
huang = lambda dQ: hw*dQ**2/(2*K)
bose = lambda T: 0.0 if T == 0 else 1/np.expm1(hw/(kB*T))

def lines(dQ, T=0):
    """(energies, weights) for absorption and emission from grid eigenstates."""
    h = 0.15*ell
    Q = np.arange(-16*ell, dQ+16*ell, h)
    k = np.subtract.outer(np.arange(Q.size), np.arange(Q.size))
    kin = np.where(k == 0, pi**2/3, 2.0*(-1.0)**k/np.maximum(k*k, 1))*K/(2*h*h)
    eg, ug = np.linalg.eigh(kin+np.diag(hw**2/(2*K)*Q**2))
    ee, ue = np.linalg.eigh(kin+np.diag(E0+hw**2/(2*K)*(Q-dQ)**2))
    fc, gap = (ug.T@ue)**2, ee[None, :]-eg[:, None]
    out = []
    for e, w, g in ((eg, fc, gap), (ee, fc.T, gap.T)):
        p = (np.arange(e.size) == 0)*1.0 if T == 0 else np.exp(-(e-e[0])/(kB*T))
        p[p < 1e-10] = 0
        W = (p/p.sum())[:, None]*w
        out.append((g[W > 1e-14], W[W > 1e-14]))
    return out

def cumulants(E, W):
    W = W/W.sum()
    m = W@E
    return m, W@(E-m)**2, W@(E-m)**3

def broaden(E, W, sig):
    """grid, lineshape, position of the global maximum, number of local maxima."""
    x = np.arange(E.min()-9*sig, E.max()+9*sig, sig/10)
    F = np.exp(-(x[:, None]-E)**2/(2*sig**2))@W
    i = F.argmax()
    slope = lambda y: ((E-y)*np.exp(-(y-E)**2/(2*sig**2)))@W
    top = brentq(slope, x[i-1], x[i+1], xtol=1e-10)
    mid = F[1:-1]
    return x, F, top, int(np.sum((mid > F[:-2]) & (mid > F[2:]) & (mid > 1e-6*F[i])))

print(f"E0 = {E0:.0f} meV, hw = {hw:.0f} meV, hbar^2/(amu A^2) = {K:.4f} meV")
print(f"oscillator length = {ell:.4f} amu^1/2 A")

# strongest lines over a uniform scan of S; tie at integer S
deficit = []
for S in np.arange(0.05, 6.0, 0.1):
    (Ea, Wa), (Ee, We) = lines(ell*sqrt(2*S))
    D = (Ea[Wa.argmax()]-Ee[We.argmax()])/hw
    assert abs(D-2*floor(S)) < 1e-7 and 2*S-2 < D < 2*S
    deficit.append(2*S-D)
assert abs(np.mean(deficit)-1) < 1e-6
print(f"scan S=0.05..5.95: mean of 2S - (strongest-line gap)/hw = {np.mean(deficit):.4f}")
Wt = lines(ell*sqrt(6.0))[0][1]
assert abs(Wt[2]-Wt[3]) < 1e-9 and Wt[2] > Wt[1] and Wt[3] > Wt[4]
print(f"S=3 tie: P2 = {Wt[2]:.4f}, P3 = {Wt[3]:.4f}")

def merged(dQ, T, sig):
    """maxima of merged bands against 2S - S/k2."""
    S, s = huang(dQ), sig/hw
    (Ea, Wa), (Ee, We) = lines(dQ, T)
    x, F, ta, na = broaden(Ea, Wa, sig)
    _, _, te, ne = broaden(Ee, We, sig)
    k2 = S*(2*bose(T)+1)+s*s
    m, v, t = cumulants(x, F)
    assert abs((m-E0)/hw-S) < 1e-6 and abs(v/hw**2-k2) < 1e-5 and abs(t/hw**3-S) < 1e-4
    assert na == 1 and ne == 1
    D = (ta-te)/hw
    tol = 0.8*S/k2**2   # dropped terms: below about 0.6 S/k2^2 at next order
    assert abs(D-(2*S-S/k2)) < tol and 2*S-D > tol
    print(f" T={T} K sigma={sig:.0f} meV: k2={k2:.3f}, maxima gap {ta-te:.1f} meV,"
          f" formula {(2*S-S/k2)*hw:.1f} meV")
    return ta-te

for dQ in (0.8, 0.3):
    S = huang(dQ)
    ns = floor(S)
    print(f"--- dQ = {dQ} amu^1/2 A: S = {S:.4f}, d = {dQ/ell:.4f}, S hw = {S*hw:.2f} meV")
    (Ea, Wa), (Ee, We) = lines(dQ)
    for n in range(10):
        P = exp(-S)*S**n/factorial(n)
        assert abs(Wa[n]-P) < 1e-9 and abs(We[n]-P) < 1e-9
        assert abs(Ea[n]-E0-n*hw) < 1e-6 and abs(Ee[n]-E0+n*hw) < 1e-6
    print(" P0..P6:", " ".join(f"{w:.4f}" for w in Wa[:7]))
    for T in (0, 300, 1000):
        nb = bose(T)
        A, Em = lines(dQ, T)
        for (E, W), sg in ((A, 1), (Em, -1)):
            m, v, t = cumulants(E, W)
            assert abs(m-E0-sg*S*hw) < 1e-5
            assert abs(v/hw**2-S*(2*nb+1)) < 1e-6 and abs(t/hw**3-sg*S) < 1e-5
            for th in (0.3, 1.0, 2.5, 2*pi):
                G = np.exp(S*((nb+1)*(np.exp(1j*th)-1)+nb*(np.exp(-1j*th)-1)))
                assert abs(W@np.exp(1j*th*sg*(E-E0)/hw)-G) < 1e-7
        ma, me = cumulants(*A)[0], cumulants(*Em)[0]
        print(f" T={T} K: nb={nb:.4f}, means {ma:.2f} and {me:.2f} meV, gap {ma-me:.2f} meV")
    sa, se = Ea[Wa.argmax()], Ee[We.argmax()]
    gap = abs(round(sa-se, 6))
    print(f" strongest lines {sa:.1f} and {se:.1f} meV, gap {gap:.1f} meV")
    print(f" 2S hw = {2*S*hw:.1f} meV, (2S-1) hw = {(2*S-1)*hw:.1f} meV")
    # recurrence height, and narrow lines: pull of the two neighbours
    for sig in (15.0, 40.0):
        x, F, _, nmax = broaden(Ea, Wa, sig)
        rec = abs(F@np.exp(2j*pi*(x-E0)/hw))/F.sum()
        assert abs(rec/exp(-2*pi**2*(sig/hw)**2)-1) < 1e-4
        assert (nmax > 1) == (sig == 15.0)
        print(f" sigma={sig:.0f} meV: s={sig/hw:.2f}, recurrence {rec:.2e}, local maxima {nmax}")
    ta, te = broaden(Ea, Wa, 15.0)[2], broaden(Ee, We, 15.0)[2]
    pull = (S/(ns+1)-ns/S)*exp(-hw**2/(2*15.0**2))*hw
    # neglected feedback of the shift on the neighbour tails is below 8 percent here
    assert abs((ta-E0-ns*hw)/pull-1) < 0.1 and abs((E0-ns*hw-te)/pull-1) < 0.1
    print(f" sigma=15 meV: maxima gap {ta-te:.3f} meV, pull {ta-E0-ns*hw:.4f} meV,"
          f" formula {pull:.4f} meV")
    g40 = merged(dQ, 0, 40.0)
    g200 = merged(dQ, 0, 200.0)
    g300, g1000 = merged(dQ, 300, 40.0), merged(dQ, 1000, 40.0)
    assert g40 < g200 < 2*S*hw and g40 < g300 < g1000 < 2*S*hw
    print(f" in cm^-1: means {2*S*hw*to_cm:.0f}, strongest lines {gap*to_cm:.0f},"
          f" maxima (40 meV, 0 K) {g40*to_cm:.0f}")
    # photon factors E (absorption) and E^3 (emission)
    da = cumulants(Ea, Wa*Ea)[0]-cumulants(Ea, Wa)[0]
    de = cumulants(Ee, We*Ee**3)[0]-cumulants(Ee, We)[0]
    fa, fe = S*hw**2/(E0+S*hw), 3*S*hw**2/(E0-S*hw)
    assert abs(da-fa) < 1e-5
    assert abs(de/fe-1) < 0.06   # next term k3/(k2*mean) is about hw/E, 3 percent
    print(f" photon factors: abs mean +{da:.2f} meV, em mean +{de:.2f} meV"
          f" (formula {fe:.2f} meV)")
    print(f" raw mean gap {2*S*hw+da-de:.2f} meV; raw strongest n:"
          f" {(Wa*Ea).argmax()} and {(We*Ee**3).argmax()}")

print("--- S = 20")
g = merged(ell*sqrt(40.0), 0, 40.0)
assert abs(g/hw-39) < 0.05
print(f" maxima gap/hw = {g/hw:.3f}; 2S-1 = {2*20-1}, 2S = {2*20}")
print("tests ok")
```

Running it gives:

```
E0 = 2000 meV, hw = 50 meV, hbar^2/(amu A^2) = 4.1802 meV
oscillator length = 0.2891 amu^1/2 A
scan S=0.05..5.95: mean of 2S - (strongest-line gap)/hw = 1.0000
S=3 tie: P2 = 0.2240, P3 = 0.2240
--- dQ = 0.8 amu^1/2 A: S = 3.8276, d = 2.7668, S hw = 191.38 meV
 P0..P6: 0.0218 0.0833 0.1594 0.2034 0.1946 0.1490 0.0950
 T=0 K: nb=0.0000, means 2191.38 and 1808.62 meV, gap 382.76 meV
 T=300 K: nb=0.1690, means 2191.38 and 1808.62 meV, gap 382.76 meV
 T=1000 K: nb=1.2715, means 2191.38 and 1808.62 meV, gap 382.76 meV
 strongest lines 2150.0 and 1850.0 meV, gap 300.0 meV
 2S hw = 382.8 meV, (2S-1) hw = 332.8 meV
 sigma=15 meV: s=0.30, recurrence 1.69e-01, local maxima 18
 sigma=40 meV: s=0.80, recurrence 3.26e-06, local maxima 1
 sigma=15 meV: maxima gap 300.072 meV, pull 0.0359 meV, formula 0.0335 meV
 T=0 K sigma=40 meV: k2=4.468, maxima gap 338.9 meV, formula 339.9 meV
 T=0 K sigma=200 meV: k2=19.828, maxima gap 373.2 meV, formula 373.1 meV
 T=300 K sigma=40 meV: k2=5.761, maxima gap 347.9 meV, formula 349.5 meV
 T=1000 K sigma=40 meV: k2=14.202, maxima gap 368.8 meV, formula 369.3 meV
 in cm^-1: means 3087, strongest lines 2420, maxima (40 meV, 0 K) 2733
 photon factors: abs mean +4.37 meV, em mean +15.35 meV (formula 15.87 meV)
 raw mean gap 371.78 meV; raw strongest n: 3 and 3
--- dQ = 0.3 amu^1/2 A: S = 0.5383, d = 1.0376, S hw = 26.91 meV
 P0..P6: 0.5838 0.3142 0.0846 0.0152 0.0020 0.0002 0.0000
 T=0 K: nb=0.0000, means 2026.91 and 1973.09 meV, gap 53.83 meV
 T=300 K: nb=0.1690, means 2026.91 and 1973.09 meV, gap 53.83 meV
 T=1000 K: nb=1.2715, means 2026.91 and 1973.09 meV, gap 53.83 meV
 strongest lines 2000.0 and 2000.0 meV, gap 0.0 meV
 2S hw = 53.8 meV, (2S-1) hw = 3.8 meV
 sigma=15 meV: s=0.30, recurrence 1.69e-01, local maxima 6
 sigma=40 meV: s=0.80, recurrence 3.26e-06, local maxima 1
 sigma=15 meV: maxima gap 0.213 meV, pull 0.1063 meV, formula 0.1040 meV
 T=0 K sigma=40 meV: k2=1.178, maxima gap 30.4 meV, formula 31.0 meV
 T=0 K sigma=200 meV: k2=16.538, maxima gap 52.2 meV, formula 52.2 meV
 T=300 K sigma=40 meV: k2=1.360, maxima gap 32.0 meV, formula 34.0 meV
 T=1000 K sigma=40 meV: k2=2.547, maxima gap 40.5 meV, formula 43.3 meV
 in cm^-1: means 434, strongest lines 0, maxima (40 meV, 0 K) 245
 photon factors: abs mean +0.66 meV, em mean +1.99 meV (formula 2.05 meV)
 raw mean gap 52.50 meV; raw strongest n: 0 and 0
--- S = 20
 T=0 K sigma=40 meV: k2=20.640, maxima gap 1951.4 meV, formula 1951.6 meV
 maxima gap/hw = 39.027; 2S-1 = 39, 2S = 40
tests ok
```
